# Why a weak spring still passes the full thermal conductance quantum: a program that tests the result

```python
# RESULT UNDER TEST
# Two identical semi-infinite harmonic chains (mass m, spring k) joined by one
# spring kc > 0 have the phonon transmission
#     T(x) = (1 - x^2) / (1 + (eps^2 - 1) x^2),
#     x = omega/omega_max, omega_max = 2 sqrt(k/m), eps = k/kc - 1,
# so that G/G0 -> 1 as temperature -> 0, with G0 = pi^2 kB^2 T/(3h) and
#     G/G0 = 1 - (4 pi^2/5) (eps tau)^2 + ..., tau = kB T/(hbar omega_max).
# Tests use reduced units m = k = hbar = kB = 1 (omega_max = 2, impedance Z = 1).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def transmission(x, eps):
    return (1 - x**2) / (1 + (eps**2 - 1) * x**2)


def conductance_ratio(tau, eps):
    """G/G0 by quadrature of the thermal weight times the transmission."""
    top = min(1 / tau, 80.0)
    corner = 1 / (abs(eps) * tau)
    breaks = [p for p in corner * 10.0**np.arange(-1, 8) if 0 < p < top]

    def integrand(y):
        return (0.5 * y / np.sinh(0.5 * y))**2 * transmission(tau * y, eps)

    edges = [0.0] + breaks + [top]
    total = sum(quad(integrand, lo, hi, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
                for lo, hi in zip(edges[:-1], edges[1:]))
    return 3 / np.pi**2 * total


def inverse_surface_green(w, mass=1.0, side=0.0):
    """Inverse Green function of a free chain end, by repeated decimation."""
    z = mass * w**2 + 1e-6j * w
    surface, bulk, hop = 1.0 + side, 2.0 + side, -1.0 + 0j
    for _ in range(45):
        step = hop * hop / (z - bulk)
        surface = surface + step
        bulk = bulk + 2 * step
        hop = step
    return z - surface


def green_scattering(w, kc, mass_right=1.0, pin=0.0, side=0.0):
    """Transmission and relative joint stretch from Green functions."""
    left = inverse_surface_green(w, 1.0, side)
    right = inverse_surface_green(w, mass_right, side)
    green = np.linalg.inv(np.array([[left - kc - pin, kc], [kc, right - kc]]))
    trans = 4 * left.imag * right.imag * abs(green[1, 0])**2
    stretch = abs(green[1, 0] - green[0, 0]) / abs(green[1, 0])
    return trans, stretch


# Transmission and joint stretch against the Green-function calculation
for kc in (0.01, 0.1, 0.6, 2.0):
    for w in (0.003, 0.05, 0.7, 1.6):
        trans, stretch = green_scattering(w, kc)
        assert abs(trans - transmission(w / 2, 1 / kc - 1)) < 1e-4
        assert abs(stretch / (w / kc) - 1) < 1e-3

# Half-transmission frequency
half_w = brentq(lambda w: green_scattering(w, 0.1)[0] - 0.5, 0.01, 1.5)
assert abs(half_w / (2 / np.sqrt(1 + 9.0**2)) - 1) < 1e-3

# What the effect needs: no ground spring, no side springs, equal impedances
w_low, kc_weak = 1e-4, 0.05
for pin in (1e-4, 2e-4, 1e-3):
    expected = 1 / (1 + (pin / (2 * w_low))**2)
    got = green_scattering(w_low, kc_weak, pin=pin)[0]
    assert abs(got / expected - 1) < 0.03   # corrections of order pin/kc
assert green_scattering(1e-5, kc_weak, pin=1e-3)[0] < 1e-3
assert green_scattering(0.05, 0.3, side=0.01)[0] < 1e-4
assert green_scattering(0.05, 0.3)[0] > 0.99
z_right = 2.0
unequal = green_scattering(w_low, kc_weak, mass_right=z_right**2)[0]
assert abs(unequal - 4 * z_right / (1 + z_right)**2) < 1e-3

# Wave packet moved by Newton's equations (velocity Verlet)
sites, joint, q0, kc_packet = 3000, 1500, 0.3, 0.1
n = np.arange(sites)
packet = np.exp(1j * q0 * (n - 900) - (n - 900)**2 / (2 * 100.0**2))
q_grid = 2 * np.pi * np.fft.fftfreq(sites)
spectrum = np.fft.fft(packet)
u = packet.real.copy()
v = np.fft.ifft(-2j * np.abs(np.sin(q_grid / 2)) * spectrum).real
springs = np.ones(sites - 1)
springs[joint - 1] = kc_packet


def forces(disp):
    tension = springs * np.diff(disp)
    out = np.zeros(sites)
    out[:-1] += tension
    out[1:] -= tension
    return out


energy_start = 0.5 * np.sum(v**2) + 0.5 * np.sum(springs * np.diff(u)**2)
dt = 0.1
f = forces(u)
for _ in range(12000):
    v += 0.5 * dt * f
    u += dt * v
    f = forces(u)
    v += 0.5 * dt * f
energy_right = (0.5 * np.sum(v[joint:]**2)
                + 0.5 * np.sum(springs[joint:] * np.diff(u[joint:])**2))
packet_trans = energy_right / energy_start
packet_formula = transmission(np.sin(q0 / 2), 1 / kc_packet - 1)
assert abs(packet_trans - packet_formula) < 4e-3   # finite packet width

# Heat formula: two finite thermal quantum chains are joined at time zero and
# the derivative of the joint current with respect to left temperature is found
half, kc_heat, temp = 300, 0.2, 0.3
left_k = 2 * np.eye(half) - np.eye(half, k=1) - np.eye(half, k=-1)
left_k[-1, -1] = 1.0                      # free end at the joint, far end fixed
full_k = np.zeros((2 * half, 2 * half))
full_k[:half, :half] = left_k
full_k[half:, half:] = left_k[::-1, ::-1]
full_k[half - 1:half + 1, half - 1:half + 1] += kc_heat * np.array([[1, -1], [-1, 1]])
w2_left, modes_left = np.linalg.eigh(left_k)
w_left = np.sqrt(w2_left)
dn_dtemp = w_left / (4 * temp**2 * np.sinh(w_left / (2 * temp))**2)
cov_uu = (modes_left * (dn_dtemp / w_left)) @ modes_left.T
cov_vv = (modes_left * (dn_dtemp * w_left)) @ modes_left.T
w2_full, modes = np.linalg.eigh(full_k)
w_full = np.sqrt(w2_full)
stretch_row = modes[half] - modes[half - 1]
currents = []
for t in np.linspace(250, 450, 81):
    c, s = np.cos(w_full * t), np.sin(w_full * t)
    s_u = ((stretch_row * c) @ modes.T)[:half]
    s_v = ((stretch_row * s / w_full) @ modes.T)[:half]
    v_u = ((-modes[half] * s * w_full) @ modes.T)[:half]
    v_v = ((modes[half] * c) @ modes.T)[:half]
    currents.append(-kc_heat * (s_u @ cov_uu @ v_u + s_v @ cov_vv @ v_v))
heat_dynamic = np.mean(currents)
heat_formula = conductance_ratio(temp / 2, 1 / kc_heat - 1) * np.pi * temp / 6
assert abs(heat_dynamic / heat_formula - 1) < 0.01   # finite time and length

# Low-temperature law, lower bound, plateau, order of limits
slope = 4 * np.pi**2 / 5
for eps in (3.0, 50.0, 1e4):
    scaled = 1e-3
    deficit = 1 - conductance_ratio(scaled / eps, eps)
    assert abs(deficit / (slope * scaled**2) - 1) < 1e-3
for eps in (1.0, 3.0, 300.0):
    for scaled in (0.02, 0.1, 0.2, 0.35):
        assert conductance_ratio(scaled / eps, eps) > 1 - slope * scaled**2
plateau_quad = conductance_ratio(0.01, 1e5) * np.pi * 0.01 / 6
assert abs(plateau_quad / (1 / (4 * 1e5)) - 1) < 0.01
assert conductance_ratio(0.01, 1e7) < 1e-3
assert conductance_ratio(1e-10, 1e7) > 0.9999


def zero_point_stretch_sq(kc):
    """Mean square joint stretch at zero temperature, units hbar/sqrt(k m)."""
    def integrand(q):
        return (2 / (2 * kc - 1 + np.exp(-1j * q))).imag * np.cos(q / 2)
    edges = [0, kc, 4 * kc, min(20 * kc, 2.0), np.pi]
    edges = sorted(set(edges))
    return sum(quad(integrand, lo, hi, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:])) / np.pi


mode_sum = np.sum(stretch_row**2 / (2 * w_full))
assert abs(zero_point_stretch_sq(kc_heat) / mode_sum - 1) < 2e-3

# Worked example: rough polyethylene-like chain with a van der Waals joint
mass_u, k_chain, k_joint = 14.0, 350.0, 1.0
spacing, r_joint = 0.127e-9, 0.4e-9
hbar, kB = const.hbar, const.k
mass = mass_u * const.atomic_mass
eps = k_chain / k_joint - 1
w_max = 2 * np.sqrt(k_chain / mass)
impedance = np.sqrt(k_chain * mass)
w_half = w_max / np.sqrt(1 + eps**2)
theta = hbar * w_max / kB
t_star = theta / eps
speed = spacing * np.sqrt(k_chain / mass)


def quantum(temperature):
    return np.pi**2 * kB**2 * temperature / (3 * const.h)


print("TESTS WITH NUMBERS (reduced units m = k = hbar = kB = 1)")
print(f"packet q=0.3, kc=0.1: transmitted share {packet_trans:.4f}, formula {packet_formula:.4f}")
print(f"joined chains kc=0.2, T=0.3: G dynamics {heat_dynamic:.5f}, formula {heat_formula:.5f}")
print(f"unequal chains, Z ratio 2: low-frequency transmission {unequal:.4f}")
print("EXAMPLE INPUTS (rough)")
print(f"mass {mass_u:.0f} u, chain spring {k_chain:.0f} N/m, joint spring {k_joint:.1f} N/m")
print(f"repeat length {spacing*1e9:.3f} nm, joint distance {r_joint*1e9:.1f} nm")
print("DERIVED SCALES")
print(f"extra bonds eps = {eps:.0f}, equivalent extra length {eps*spacing*1e9:.1f} nm")
print(f"omega_max = {w_max:.4e} rad/s, hbar omega_max/kB = {theta:.0f} K")
print(f"impedance Z = {impedance:.3e} kg/s, sound speed = {speed/1e3:.2f} km/s")
print(f"half-transmission omega_c = {w_half:.3e} rad/s, T* = {t_star:.3f} K")
print(f"low-temperature coefficient 4 pi^2/5 = {slope:.4f}")
print(f"plateau kB omega_c/4 = {kB*w_half/4*1e12:.3f} pW/K")
print("T (K) | trans. at hbar w = kB T | G0 (pW/K) | G (pW/K) | G/G0 | two-term law")
for temperature in (0.1, 0.3, 1.0, 3.0, 10.0, 30.0):
    tau = temperature / theta
    ratio = conductance_ratio(tau, eps)
    law = 1 - slope * (eps * tau)**2
    law_text = f"{law:.4f}" if law > 0 else "not usable"
    g0 = quantum(temperature) * 1e12
    print(f"{temperature:5.1f} | {transmission(tau, eps):.4f} | {g0:.4f} | "
          f"{g0*ratio:.4f} | {ratio:.4f} | {law_text}")
for target in (0.99, 0.9, 0.5):
    t_hit = brentq(lambda tt: conductance_ratio(tt / theta, eps) - target, 0.01, 100)
    print(f"G/G0 = {target:.2f} at T = {t_hit:.3f} K")

# Sizes of neglected effects
r, r0, depth = sp.symbols("r r0 depth", positive=True)
pair = depth * ((r0 / r)**12 - 2 * (r0 / r)**6)
curvature = sp.simplify(sp.diff(pair, r, 2).subs(r, r0) * r0**2 / depth)
cubic = sp.simplify(sp.diff(pair, r, 3).subs(r, r0) * r0**3 / depth)
well = k_joint * r_joint**2 / float(curvature)
rms = np.sqrt(hbar / impedance * zero_point_stretch_sq(k_joint / k_chain))
stiff_change = abs(float(cubic / curvature)) * rms / r_joint
t_cold = 0.1
w_cold = kB * t_cold / hbar
ratio_soft = conductance_ratio(t_cold / theta, k_chain / (0.5 * k_joint) - 1)
print("NEGLECTED EFFECTS")
print(f"Lennard-Jones well depth for this joint = {well/const.e*1e3:.1f} meV")
print(f"zero-point rms stretch of joint = {rms*1e9:.4f} nm")
print(f"first-order stiffness change over that stretch = {100*stiff_change:.0f} %")
print(f"G/G0 at 0.1 K with joint half as stiff = {ratio_soft:.4f}")
print(f"side spring per atom with gap = kB*0.1 K: {mass*w_cold**2:.2e} N/m")
print(f"ground spring at joint halving transmission there: {2*w_cold*impedance:.3f} N/m")
print(f"thermal wavelength h v/(kB T) at 0.1 K = {2*np.pi*speed/w_cold*1e6:.2f} um")
print(f"bound on three other acoustic channels at 0.1 K = {3*quantum(t_cold)*1e12:.3f} pW/K")
print("OK")
```

Running it gives:

```
TESTS WITH NUMBERS (reduced units m = k = hbar = kB = 1)
packet q=0.3, kc=0.1: transmitted share 0.3505, formula 0.3509
joined chains kc=0.2, T=0.3: G dynamics 0.07595, formula 0.07595
unequal chains, Z ratio 2: low-frequency transmission 0.8889
EXAMPLE INPUTS (rough)
mass 14 u, chain spring 350 N/m, joint spring 1.0 N/m
repeat length 0.127 nm, joint distance 0.4 nm
DERIVED SCALES
extra bonds eps = 349, equivalent extra length 44.3 nm
omega_max = 2.4540e+14 rad/s, hbar omega_max/kB = 1874 K
impedance Z = 2.852e-12 kg/s, sound speed = 15.58 km/s
half-transmission omega_c = 7.032e+11 rad/s, T* = 5.371 K
low-temperature coefficient 4 pi^2/5 = 7.8957
plateau kB omega_c/4 = 2.427 pW/K
T (K) | trans. at hbar w = kB T | G0 (pW/K) | G (pW/K) | G/G0 | two-term law
  0.1 | 0.9997 | 0.0946 | 0.0944 | 0.9973 | 0.9973
  0.3 | 0.9969 | 0.2839 | 0.2775 | 0.9772 | 0.9754
  1.0 | 0.9665 | 0.9464 | 0.7936 | 0.8385 | 0.7263
  3.0 | 0.7622 | 2.8393 | 1.4982 | 0.5277 | not usable
 10.0 | 0.2239 | 9.4643 | 2.0639 | 0.2181 | not usable
 30.0 | 0.0310 | 28.3929 | 2.2947 | 0.0808 | not usable
G/G0 = 0.99 at T = 0.195 K
G/G0 = 0.90 at T = 0.713 K
G/G0 = 0.50 at T = 3.280 K
NEGLECTED EFFECTS
Lennard-Jones well depth for this joint = 13.9 meV
zero-point rms stretch of joint = 0.0115 nm
first-order stiffness change over that stretch = 60 %
G/G0 at 0.1 K with joint half as stiff = 0.9894
side spring per atom with gap = kB*0.1 K: 3.98e-06 N/m
ground spring at joint halving transmission there: 0.075 N/m
thermal wavelength h v/(kB T) at 0.1 K = 7.48 um
bound on three other acoustic channels at 0.1 K = 0.284 pW/K
OK
```
